# The Midplane Density Cap in an Undoped Symmetric Double-Gate Film: a numerical check

```python
"""
Result under test: in an undoped symmetric double-gate film with Boltzmann
electrons only, the midplane density n0 obeys
    n0 < n_cap = 2 pi^2 eps k_B T / (q^2 t^2).
t: film thickness; eps: film permittivity; q: elementary charge;
V_T = k_B T/q; beta = (t/2) sqrt(q^2 n0/(2 eps k_B T)).
Gate voltage is measured from the intrinsic reference of the film.
SI units are used internally; potentials u are in units of V_T.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import brentq

q, kB, hbar, m0 = sc.e, sc.k, sc.hbar, sc.m_e
T = 300.0
VT = kB * T / q
eps_r, eps_ox_r = 12.0, 3.9
eps = eps_r * sc.epsilon_0
eps_ox = eps_ox_r * sc.epsilon_0
t_film, t_ox = 10e-9, 1e-9
C_ox = eps_ox / t_ox
n_i = 1e16
m_long, m_trans = 0.92, 0.19


def density_cap(t, temperature=T):
    return 2 * np.pi**2 * eps * kB * temperature / (q**2 * t**2)


# Blow-up distance of v'' = exp(v) - r exp(-v), starting at rest from v=0.
def blowup_distance(hole_ratio):
    def rhs(x, y):
        v = min(y[0], 60.0)
        return [y[1], np.exp(v) - hole_ratio * np.exp(-v)]

    def high_potential(x, y):
        return y[0] - 30.0
    high_potential.terminal = True
    sol = solve_ivp(rhs, (0, 10), [0.0, 0.0], method="DOP853",
                    rtol=1e-10, atol=1e-12, events=high_potential)
    assert len(sol.t_events[0]) == 1
    return sol.t_events[0][0]


X0 = blowup_distance(0.0)
# In these units the half-thickness is sqrt(q^2 n0/(eps k_B T)) t/2.
numerical_cap = 4 * X0**2 * eps * kB * T / (q**2 * t_film**2)
assert abs(numerical_cap / density_cap(t_film) - 1) < 2e-6
for r in (0.1, 0.3, 0.6):
    hole_cap_ratio = (blowup_distance(r) / X0)**2
    assert 1 < hole_cap_ratio < 1 / (1 - r)


# Finite-volume Poisson solution on half the film, including the insulator.
def boltzmann(u):
    n = n_i * np.exp(u)
    return n, n


def solve_film(t, gate_voltage, charge_law, cells=1500):
    h = 0.5 / cells
    coupling = q * t**2 / (eps * VT)
    gate_coupling = C_ox * t / eps
    ug = gate_voltage / VT
    u = np.full(cells + 1, ug)
    weight = np.full(cells + 1, h)
    weight[[0, -1]] = h / 2
    for _ in range(400):
        n, dn = charge_law(u)
        residual = weight * coupling * n
        slope = np.diff(u) / h
        residual[:-1] -= slope
        residual[1:] += slope
        residual[-1] -= gate_coupling * (ug - u[-1])
        band = np.zeros((3, cells + 1))
        band[0, 1:] = -1 / h
        band[2, :-1] = -1 / h
        band[1] = 2 / h + weight * coupling * dn
        band[1, 0] -= 1 / h
        band[1, -1] += gate_coupling - 1 / h
        step = solve_banded((1, 1), band, -residual)
        u = u + step
        if np.max(np.abs(step)) < 1e-7:
            break
    else:
        raise RuntimeError("Poisson iteration did not converge")
    n = charge_law(u)[0]
    sheet = 2 * t * np.sum(weight * n)
    return u, n, sheet


def analytic_film(t, gate_voltage):
    def voltage_error(beta):
        n0 = density_cap(t) * (2 * beta / np.pi)**2
        oxide_drop = 4 * eps * VT * beta * np.tan(beta) / (t * C_ox)
        return (VT * np.log(n0 / n_i) - 2 * VT * np.log(np.cos(beta))
                + oxide_drop - gate_voltage)
    beta = brentq(voltage_error, 1e-9, np.pi / 2 - 1e-9, xtol=1e-14)
    n0 = density_cap(t) * (2 * beta / np.pi)**2
    sheet = 8 * eps * VT * beta * np.tan(beta) / (q * t)
    return beta, n0, sheet


for thickness in (5e-9, 10e-9, 20e-9):
    for voltage in (0.3, 0.6, 1.0, 2.0):
        u, n, sheet = solve_film(thickness, voltage, boltzmann)
        beta, n0, sheet_formula = analytic_film(thickness, voltage)
        position = np.linspace(0, 1, len(u))
        u_formula = np.log(n0 / n_i) - 2 * np.log(np.cos(beta * position))
        assert n[0] < density_cap(thickness)
        assert abs(n[0] / n0 - 1) < 1e-3
        assert abs(sheet / sheet_formula - 1) < 3e-3
        assert np.max(np.abs(u - u_formula)) < 3e-3


def cap_fraction(s):
    beta = brentq(lambda b: b * np.tan(b) - s, 1e-12,
                  np.pi / 2 - 1e-12, xtol=1e-14)
    return (2 * beta / np.pi)**2


s_large = 200.0
remainder = cap_fraction(s_large) - (s_large / (1 + s_large))**2
assert abs(remainder * (1 + s_large)**3 / (np.pi**2 / 6) - 1) < 0.03
t_sheet_scale = 8 * eps * VT / (q * t_film)
s_small = 1e-4
small_n0 = cap_fraction(s_small) * density_cap(t_film)
assert abs(small_n0 * t_film / (s_small * t_sheet_scale) - 1) < 1e-4


# Fermi-Dirac charge for six ellipsoidal valleys, including two spins.
m_dos = (m_long * m_trans**2)**(1 / 3) * m0
N_c = 12 * (m_dos * kB * T / (2 * np.pi * hbar**2))**1.5
y = np.linspace(0, 9, 301)
dy = y[1] - y[0]
fd_weight = 4 / np.sqrt(np.pi) * y**2 * dy
fd_weight[-1] *= 0.5


def fermi_half(eta):
    argument = np.clip(y[None, :]**2 - np.asarray(eta)[:, None], -700, 700)
    occupation = 1 / (1 + np.exp(argument))
    value = occupation @ fd_weight
    derivative = (occupation * (1 - occupation)) @ fd_weight
    return value, derivative


for eta in (-3.0, 0.0, 5.0, 12.0):
    reference = float(mp.re(-mp.polylog(mp.mpf(3) / 2, -mp.exp(eta))))
    assert abs(fermi_half(np.array([eta]))[0][0] / reference - 1) < 1e-7


def fermi_dirac(u):
    value, derivative = fermi_half(u + np.log(n_i / N_c))
    return N_c * value, N_c * derivative


# Hard-wall Schroedinger-Poisson estimate; energies are in eV.
def quantum_film(sheet, nodes=299):
    h = t_film / (nodes + 1)
    energy = np.zeros(nodes)
    ladders = ((2, m_long, m_trans),
               (4, m_trans, np.sqrt(m_long * m_trans)))
    poisson = np.zeros((3, nodes))
    poisson[0, 1:] = -1
    poisson[1] = 2
    poisson[2, :-1] = -1
    for _ in range(600):
        levels, shapes, states = [], [], []
        for valleys, m_z, m_plane in ladders:
            kinetic = hbar**2 / (2 * m_z * m0 * h**2 * q)
            E, psi = eigh_tridiagonal(
                2 * kinetic + energy, np.full(nodes - 1, -kinetic),
                select="i", select_range=(0, 13))
            dos = valleys * m_plane * m0 * q / (np.pi * hbar**2)
            levels.append(E)
            shapes.append(psi**2 / h)
            states.append(np.full(len(E), dos))
        E = np.concatenate(levels)
        shape = np.hstack(shapes)
        dos = np.concatenate(states)

        def population(E_F):
            return dos * VT * np.logaddexp(0, (E_F - E) / VT)
        E_F = brentq(lambda e: population(e).sum() / sheet - 1,
                     E.min() - 2, E.max() + 2)
        n = shape @ population(E_F)
        n = (n + n[::-1]) / 2
        target = solve_banded((1, 1), poisson, q * n * h**2 / eps)
        change = target - energy
        if np.max(np.abs(change)) < 1e-6:
            break
        energy = energy + 0.08 * change
    else:
        raise RuntimeError("quantum iteration did not converge")
    return n[nodes // 2], n.max(), E.min()


box_energy = hbar**2 * np.pi**2 / (2 * m_long * m0 * t_film**2 * q)
assert abs(quantum_film(1e10)[2] / box_energy - 1) < 1e-3

cap = density_cap(t_film)
print(f"Temperature: {T:.0f} K; thermal voltage: {VT*1e3:.3f} mV")
print(f"Film thickness: {t_film*1e9:.1f} nm")
print(f"Relative permittivity, film: {eps_r:.1f}; oxide: {eps_ox_r:.1f}")
print(f"Equivalent oxide thickness: {t_ox*1e9:.1f} nm")
print(f"Oxide capacitance per gate: {C_ox*100:.3f} uF/cm2")
print(f"Intrinsic density: {n_i/1e6:.2e} cm^-3")
print(f"Midplane density cap: {cap/1e6:.4e} cm^-3")
print(f"Cap from direct integration: {numerical_cap/1e6:.4e} cm^-3")
print(f"Midplane potential at cap: {VT*np.log(cap/n_i):.4f} V")
print(f"Debye length at cap: {np.sqrt(eps*VT/(q*cap))*1e9:.3f} nm")
print(f"Sheet-density scale N*: {t_sheet_scale/1e4:.4e} cm^-2")
for thickness in (5e-9, 20e-9):
    print(f"Cap at {thickness*1e9:.0f} nm: "
          f"{density_cap(thickness)/1e6:.4e} cm^-3")
print(f"Cap at 400 K, 10 nm: {density_cap(t_film, 400)/1e6:.4e} cm^-3")

print("Boltzmann film; columns:")
print("VG(V) n0(cm^-3) n0/cap N(cm^-2) surface phi(V) oxide(MV/cm)")
for voltage in (0.4, 0.6, 0.8, 1.0):
    beta, n0, sheet = analytic_film(t_film, voltage)
    phi_s = VT * np.log(n0 / n_i) - 2 * VT * np.log(np.cos(beta))
    field = q * sheet / (2 * eps_ox)
    print(f"{voltage:.1f} {n0/1e6:.4e} {n0/cap:.4f} "
          f"{sheet/1e4:.4e} {phi_s:.4f} {field/1e8:.3f}")
s = sheet / t_sheet_scale
print(f"At 1.0 V, beta: {beta:.4f} rad; s=N/N*: {s:.3f}")
print(f"At 1.0 V, large-s estimate of n0/cap: {(s/(1+s))**2:.4f}")
print(f"At 1.0 V, surface density: {n0/np.cos(beta)**2/1e6:.4e} cm^-3")
print(f"At 1.0 V, mean density: {sheet/t_film/1e6:.4e} cm^-3")

print(f"Valley masses, long/trans: {m_long:.2f}/{m_trans:.2f} m_e")
print(f"Effective density of states: {N_c/1e6:.4e} cm^-3")
for voltage in (0.6, 1.0):
    u_fd, n_fd, sheet_fd = solve_film(t_film, voltage, fermi_dirac, 1000)
    print(f"Fermi-Dirac, VG={voltage:.1f} V: n0={n_fd[0]/1e6:.4e} cm^-3")
    print(f"  n0/Boltzmann cap={n_fd[0]/cap:.4f}; "
          f"N={sheet_fd/1e4:.4e} cm^-2")
for voltage in (0.6, 1.0):
    sheet = analytic_film(t_film, voltage)[2]
    mid, peak, level = quantum_film(sheet)
    coarse_mid = quantum_film(sheet, nodes=199)[0]
    assert abs(coarse_mid / mid - 1) < 0.01
    print(f"Quantum, N={sheet/1e4:.4e} cm^-2: n0={mid/1e6:.3e} cm^-3")
    print(f"  n0/classical cap={mid/cap:.3f}; peak={peak/1e6:.3e} cm^-3")
print(f"Lowest empty-film level: {box_energy*1e3:.3f} meV")
print(f"Hole/electron ratio at cap: {(n_i/cap)**2:.3e}")
breakdown_field = 1e9
breakdown_sheet = 2 * eps_ox * breakdown_field / q
breakdown_fraction = cap_fraction(breakdown_sheet / t_sheet_scale)
print(f"Rough oxide breakdown field: {breakdown_field/1e8:.1f} MV/cm")
print(f"Sheet density at breakdown: {breakdown_sheet/1e4:.4e} cm^-2")
print(f"Boltzmann n0/cap at breakdown: {breakdown_fraction:.4f}")
print("all assertions hold")
```

It prints:

```
Temperature: 300 K; thermal voltage: 25.852 mV
Film thickness: 10.0 nm
Relative permittivity, film: 12.0; oxide: 3.9
Equivalent oxide thickness: 1.0 nm
Oxide capacitance per gate: 3.453 uF/cm2
Intrinsic density: 1.00e+10 cm^-3
Midplane density cap: 3.3841e+18 cm^-3
Cap from direct integration: 3.3841e+18 cm^-3
Midplane potential at cap: 0.5077 V
Debye length at cap: 2.251 nm
Sheet-density scale N*: 1.3715e+12 cm^-2
Cap at 5 nm: 1.3536e+19 cm^-3
Cap at 20 nm: 8.4603e+17 cm^-3
Cap at 400 K, 10 nm: 4.5121e+18 cm^-3
Boltzmann film; columns:
VG(V) n0(cm^-3) n0/cap N(cm^-2) surface phi(V) oxide(MV/cm)
0.4 4.8437e+16 0.0143 4.9015e+10 0.3989 0.011
0.6 1.6679e+18 0.4929 2.9919e+12 0.5306 0.694
0.8 2.5786e+18 0.7620 9.2954e+12 0.5844 2.156
1.0 2.8906e+18 0.8542 1.6647e+13 0.6138 3.862
At 1.0 V, beta: 1.4518 rad; s=N/N*: 12.137
At 1.0 V, large-s estimate of n0/cap: 0.8536
At 1.0 V, surface density: 2.0494e+20 cm^-3
At 1.0 V, mean density: 1.6647e+19 cm^-3
Valley masses, long/trans: 0.92/0.19 m_e
Effective density of states: 2.7439e+19 cm^-3
Fermi-Dirac, VG=0.6 V: n0=1.6840e+18 cm^-3
  n0/Boltzmann cap=0.4976; N=2.9536e+12 cm^-2
Fermi-Dirac, VG=1.0 V: n0=3.2714e+18 cm^-3
  n0/Boltzmann cap=0.9667; N=1.5812e+13 cm^-2
Quantum, N=2.9919e+12 cm^-2: n0=3.350e+18 cm^-3
  n0/classical cap=0.990; peak=3.823e+18 cm^-3
Quantum, N=1.6647e+13 cm^-2: n0=6.927e+18 cm^-3
  n0/classical cap=2.047; peak=3.804e+19 cm^-3
Lowest empty-film level: 4.087 meV
Hole/electron ratio at cap: 8.732e-18
Rough oxide breakdown field: 10.0 MV/cm
Sheet density at breakdown: 4.3106e+13 cm^-2
Boltzmann n0/cap at breakdown: 0.9393
all assertions hold
```
